# Why Failure Times and Modes Cannot Reveal Dependence Between Two Mechanisms, part 2

A device can fail by mechanism 1 or mechanism 2, and is lost at its first failure. The latent time $T_j$ is when mechanism $j$ would cause failure if the other had not done so first. Only $T=\min(T_1,T_2)$ and the mode $J$, the index of the smaller time, are recorded. Ties have probability zero unless stated otherwise.

The records determine $S_T(t)=P(T>t)$ and the cumulative fractions $F_j(t)=P(T\le t,\;J=j)$, with densities $f_j$. From these follow

$$h_j(t)=\frac{f_j(t)}{S_T(t)},\qquad H_j(t)=\int_0^t h_j(u)\,du. \tag{9}$$

The theorem proved earlier is that independent times with survival functions $S_j^*=e^{-H_j}$, called the independent twin, reproduce the law of $(T,J)$ exactly. Times and modes alone therefore cannot reveal dependence.

The true marginal $S_j(t)=P(T_j>t)$ may differ from $S_j^*$. If removing mechanism 2 leaves the law of $T_1$ unchanged, $S_1$ governs the lifetime afterwards, whereas an analysis assuming independence uses $S_1^*$. Without that assumption, the records give only

$$S_T(t)\le S_1(t)\le 1-F_1(t). \tag{23}$$

One dependent model treated earlier, called bilinear in the numerical output, is

$$S(t_1,t_2)=e^{-at_1-bt_2-ct_1t_2},\qquad a,b>0,\quad 0\le c\le ab, \tag{19}$$

where $S(t_1,t_2)=P(T_1>t_1,\;T_2>t_2)$. Its true marginal hazard for mechanism 1 is $a$, but $h_1=a+ct$.

The output also lists two other earlier examples, in arbitrary time units. For $h_1=e^{-t}$ and $h_2=1$, the twin time $T_1^*$ is infinite with probability $e^{-1}$. For separate failure events with rates $r_1=r_2=1.0$ and a common shock with rate $r_{12}=0.5$ that causes both failures, the tied fraction is $r_{12}/(r_1+r_2+r_{12})$.

### Direction of the error for a shared acceleration

More can be said if the source of dependence is known. Let each device have a random acceleration factor $A$, common to both mechanisms. Given $A$, the latent times are independent and

$$P(T_j>t\,|\,A)=e^{-K_j},\qquad
K_j=\left(\frac{At}{\eta_j}\right)^{\beta_j}. \tag{25}$$

Here $\eta_j$ is the Weibull scale at $A=1$ and $\beta_j$ the slope. The conditional hazard is $k_j=\partial K_j/\partial t=\beta_jK_j/t$, which increases with $A$.

Averaging over $A$ gives $S_1=E[e^{-K_1}]$. Let $m_1$ denote the true marginal hazard. Then

$$m_1=-\frac{1}{S_1}\frac{dS_1}{dt}
=\frac{E[k_1e^{-K_1}]}{E[e^{-K_1}]}. \tag{26}$$

The hazard seen in competition contains survival of both mechanisms:

$$h_1=\frac{E[k_1e^{-K_1-K_2}]}{E[e^{-K_1-K_2}]}. \tag{27}$$

Write $\langle X\rangle=E[Xe^{-K_1}]/E[e^{-K_1}]$, an average over devices that have survived mechanism 1. Dividing numerator and denominator of (27) by $E[e^{-K_1}]$ gives

$$h_1=\frac{\langle k_1e^{-K_2}\rangle}{\langle e^{-K_2}\rangle},
\qquad m_1=\langle k_1\rangle. \tag{28}$$

With $g=e^{-K_2}$ the difference is therefore

$$h_1-m_1=\frac{\langle k_1g\rangle-\langle k_1\rangle\langle g\rangle}
{\langle g\rangle}. \tag{29}$$

To find its sign, take two independent draws $A,A'$ from the weighted law. Expanding the product below gives two equal terms of each kind:

$$\left\langle[k_1(A)-k_1(A')][g(A)-g(A')]\right\rangle
=2\left(\langle k_1g\rangle-\langle k_1\rangle\langle g\rangle\right). \tag{30}$$

The factors on the left have opposite signs, since $k_1$ rises and $g$ falls with $A$. Hence

$$h_1\le m_1,\qquad S_1^*(t)\ge S_1(t). \tag{31}$$

The second inequality follows by integrating the first. Mechanism 2 removes strongly accelerated devices, so those still observed are less prone to mechanism 1 than an uncensored population. Assuming independence then overestimates the lifetime after removal of mechanism 2.

For a small standard deviation $s$ of $\ln A$ about zero, expand (29) at fixed $t$. The derivative of $k_1$ with respect to $\ln A$ is $\beta_1k_1$, and that of $g$ is $-\beta_2K_2g$. Multiplying these slopes by the variance $s^2$ gives, to leading order,

$$\frac{h_1-m_1}{m_1}\simeq-s^2\beta_1\beta_2K_2. \tag{32}$$

The error vanishes for identical devices and for negligible action of mechanism 2. Model (19) gave the opposite sign, $h_1\ge m_1$. The records do not reveal which sign applies.

### A gate oxide with two breakdown locations

Consider a 5.0 nm SiO$_2$ gate oxide stressed at constant voltage, with a nominal field $E_0=10$ MV/cm and a temperature of 125 °C. The oxide voltage is 5.0 V. Engineering units are used because they are natural for this test. Breakdown in the gate interior is mode 1, and breakdown at the isolation edge is mode 2. The location, found after failure, identifies the mode.

The scales are $\eta_1=10\,000$ s and $\eta_2=5000$ s, with slopes $\beta_1=4$ and $\beta_2=2$. The relative thickness spread is $\sigma=0.02$. For a standard normal variable $z$, positive for a thin oxide, the thickness is $x=x_0(1-\sigma z)$. At fixed voltage across the oxide the field is, to first order in $\sigma z$, $E\simeq E_0(1+\sigma z)$. If lifetime falls as $e^{-\gamma E}$ with $\gamma=3$ cm/MV, then

$$\ln A=\gamma(E-E_0)\simeq sz,\qquad
s=\gamma E_0\sigma=3\times10\times0.02=0.60. \tag{33}$$

At given thickness the two modes are independent. All dependence comes from the shared $z$. In a simulation of the latent times, Kendall's tau was 0.43. This is the probability that two devices are ordered alike in both latent times, minus the probability that they are ordered oppositely. The twin gave $-0.001$, consistent with zero.

The records nevertheless agree. These fractions of all devices have failed by each mode:

| Time (s) | Interior, both models | Edge, both models |
|---:|---:|---:|
| 1000 | 0.0010 | 0.0714 |
| 3000 | 0.0180 | 0.3649 |
| 10 000 | 0.0754 | 0.8149 |

The fractions were integrated separately for the dependent model and for the twin. The largest difference was $5.5\times10^{-7}$. In simulations of 200 000 devices per model the largest difference was 0.0024. The standard error of such a difference is at most $\sqrt{0.5/200\,000}=0.0016$, so the result is compatible with sampling noise.

At 3000 s the surviving fraction is $1-0.0180-0.3649=0.6171$. By (23), the fraction that would have failed in the interior without edge failures lies between 0.018 and $1-0.617=0.383$. Exact knowledge of both observed fractions leaves this wide interval.

Independent times with the true marginals $S_1,S_2$ do not form the twin. They would give an interior share of 0.225 among failures up to $10^5$ s, against 0.095 in the dependent model. The reason can be seen by writing $T_j=\eta_jW_j^{1/\beta_j}/A$, where $W_1,W_2$ are independent exponential variables of unit mean. A shared $A$ cancels from $T_1/T_2$ and does not affect which mode comes first. Separate factors do not cancel and add variance $2s^2$ to $\ln(T_1/T_2)$. If the marginals were known from elsewhere, this mismatch would expose the dependence.

### Lifetime after the edge mode is removed

Suppose a process change eliminates edge breakdown but leaves the law of $T_1$ unchanged. At the same stress, the two models predict:

| Interior failures | True model (s) | Twin (s) | Ratio |
|---:|---:|---:|---:|
| 1 % | 1658 | 2121 | 1.28 |
| 10 % | 3613 | 6118 | 1.69 |

The 1 % lifetimes are about 28 and 35 minutes. The twin is optimistic, as (31) requires. At its predicted 1 % time, 2.24 % of the devices have failed in the true model, more than twice the expected number.

The bounds (23) place the 1 % lifetime between 352 s and 2279 s. The lower value is the time when 1 % of devices have failed by either mode; the upper is when 1 % have failed in the interior while both modes compete. Both predictions lie inside.

### Relation to real oxides and neglected effects

The parameters are illustrative values for an accelerated test, not a fit to a particular process. The edge scale was chosen so that edge breakdown dominates, which represents a weak isolation edge. In a process where edge failures are rare enough at the times of interest, the error is small too; for a small spread, (32) shows this directly. The relative hazard error can still be several times the fraction failed at the edge, because early interior failures come mainly from accelerated devices, whose $K_2$ is larger. With $\eta_2=20\,000$ s, for instance, 1.3 % of the devices have failed at the edge by 1658 s, and the relative hazard error at that time is $-0.07$. The ratio of the 1 % lifetimes is then 1.02. The spread $s=0.60$ of the example is too large for (32) to be used quantitatively: at 3000 s it would give a relative hazard error of $-1.04$, whereas (29) gives $-0.68$. Perfect sharing of the thickness variation is also open to doubt in a real device: local thinning at the edge need not follow the interior. If the two thickness shifts have correlation 0.5, with all else fixed, the ratio of the 1 % lifetimes falls from 1.279 to 1.065. At zero correlation it is 1.00. The result also depends strongly on the assumed thickness spread: with perfect sharing, $\sigma=0.01$ gives a ratio of 1.06 and $\sigma=0.03$ gives 1.68.

The changes considered next are smaller. Without linearization, the exponential field law gives

$$\ln A=\gamma E_0\left(\frac{1}{1-\sigma z}-1\right), \tag{34}$$

and the ratio becomes 1.32. The linear form in (33) is exact for another law, in which the logarithm of lifetime varies as $G/E$. With $G=\gamma E_0^2$, chosen to match the slope at $E_0$,

$$\ln A=G\left(\frac1{E_0}-\frac1E\right)
=\gamma E_0[1-(1-\sigma z)]=\gamma E_0\sigma z. \tag{35}$$

The choice between these two field laws thus moves the ratio by about 0.04. Weibull slopes proportional to thickness change it to 1.27.

A temperature spread of 1 K with an activation energy of 0.8 eV adds a standard deviation of 0.059 to $\ln A$. At fixed voltage, a sheet of $N$ trapped elementary charges per area at mid-oxide changes the field by $eN/(2\varepsilon)$, upward in one half of the oxide and downward in the other, with $\varepsilon=3.9\,\varepsilon_0$. For a spread of $10^{11}$ cm$^{-2}$ in $N$ this is 0.0232 MV/cm, and the corresponding change of $\ln A$ has the magnitude $3\times0.0232=0.070$. If both are independent of thickness and shared by the two modes, the total spread is

$$\sqrt{0.600^2+0.0586^2+0.0696^2}=0.607. \tag{36}$$

The ratio is then 1.29. Tunnelling current also causes a voltage drop outside the oxide. The Fowler–Nordheim expression for a triangular barrier $\Phi$ and oxide electron mass $m^*$ is

$$j=\frac{e^3m_e}{8\pi h\Phi m^*}E^2
\exp\left[-\frac{4\sqrt{2m^*}\,\Phi^{3/2}}{3\hbar eE}\right]. \tag{37}$$

For $\Phi=3.1$ eV and $m^*=0.42\,m_e$, it gives $3.8\times10^{-3}$ A/cm$^2$. This expression holds at zero temperature; for a metal-like emitter, the thermal spread of the electron energies at 125 °C raises the current by about 30 %. For an emitter whose Fermi level lies only 0.05 to 0.3 eV above its band edge, the zero-temperature current is smaller and the relative rise larger, but the current at 125 °C remains a few $10^{-3}$ A/cm$^2$. The conclusion below is not affected. With an area of $10^{-4}$ cm$^2$ and 100 Ω in series, the drop is 38 μV. It shifts $\ln A$ by $2.3\times10^{-4}$, which is negligible here. A larger drop outside the oxide arises if a polysilicon gate is depleted, because a test fixes the gate voltage and not the oxide voltage. In the depletion approximation this drop is $V_d=(\varepsilon E)^2/(2e\varepsilon_{\rm Si}N_g)$, with $\varepsilon_{\rm Si}=11.7\,\varepsilon_0$ and gate doping $N_g$. It grows as $E^2$, so a thin oxide receives less voltage. Linearizing $xE+V_d={\rm const}$ divides $s$ by $1+2V_d/(x_0E_0)$. For $N_g=10^{20}$ cm$^{-3}$, $V_d=0.36$ V, $s=0.52$ and the ratio is 1.21; for $5\times10^{19}$ cm$^{-3}$ the ratio is 1.16. The value $s=0.60$ applies only where such drops can be neglected. No extrapolation to operating voltage has been made.

### Measurements that add information

A test structure without an isolation edge measures $S_1$ directly, provided its interior oxide has the same law of $T_1$. In the example, 2.24 % of such structures would fail by 2121 s, whereas the twin predicts 1 %. A sufficiently large sample can distinguish these values.

Measuring the thickness of each device before stress helps in another way. Applying the construction at each $z$ gives a hazard $h_1(t|z)$. If the modes are independent at given $z$, the true marginal follows as

$$S_1(t)=E_z\left[\exp\left(-\int_0^t h_1(u|z)\,du\right)\right]. \tag{38}$$

The average is taken after the exponential, over the original thickness distribution. This restores the accelerated devices that edge breakdown removed from view. The remaining assumption, independence at fixed thickness, is again beyond the reach of times and modes: the theorem applies separately at each $z$. The numerical output lists the values used in this example.

## Numbers as computed

```
Oxide thickness 5.0 nm, field 10.0 MV/cm, oxide voltage 5.0 V
Field acceleration 3.0 cm/MV, thickness spread 2.0 %, spread of ln A 0.600
Interior: scale 10000 s, slope 4.0; edge: scale 5000 s, slope 2.0
Failed fraction by mode, dependent model | independent twin
  t =   1000 s: interior 0.00101 | 0.00101, edge 0.07144 | 0.07144
  t =   3000 s: interior 0.01796 | 0.01796, edge 0.36490 | 0.36490
  t =  10000 s: interior 0.07535 | 0.07536, edge 0.81488 | 0.81488
Largest difference, integration: 5.5e-07
Largest difference, simulation of 200000 devices: 0.0024
Kendall tau of latent times: dependent 0.431, twin -0.001 (20000 devices)
Interior share of failures up to 1e5 s: 0.0946
  same, independent pair with true marginals: 0.2249
Interior lifetime with the edge mode eliminated
  1 % failed: truth 1658 s, twin 2121 s, ratio 1.279
  10 % failed: truth 3613 s, twin 6118 s, ratio 1.693
  bounds on the 1 % lifetime: 352 s to 2279 s
  true failed fraction at the twin's 1 % time: 2.24 %
Bilinear model a=1.0, b=1.0, c=0.5: P(T1>1) true 0.3679, twin 0.2865
h1=exp(-t), h2=1: probability that T1* is infinite 0.3679
Common shock, rates 1.0, 1.0, 0.5: tied fraction formula 0.2000, simulated 0.2004
Ratio twin/truth of the 1 % lifetime with neglected effects
  exponential field law, not linearized: 1.321
  Weibull slopes proportional to thickness: 1.269
  temperature and charge spread added: 1.286
  thickness correlation 0.5 between modes: 1.065
  thickness correlation 0 between modes: 1.00000
Temperature 398.15 K, spread 1.0 K, activation 0.8 eV: ln A spread 0.0586
Trapped-charge spread 1e+11 cm^-2: field 0.0232 MV/cm, ln A spread 0.0696
Tunnelling: barrier 3.1 eV, mass 0.42 m_e, current density 3.80e-03 A/cm^2
  area 1e-04 cm^2, series 100 ohm: drop 38.0 uV, shift of ln A 2.3e-04
```
